\section*{Choosing the flux discretization for doubly charged vacancies}

\section{What the wrong setting does}

A 100 nm oxide film holds doubly charged vacancies between two electrodes that they cannot cross. One volt is applied, and the film is divided into 20 equal cells. If the vacancy flux is discretized by central differences, the computed density in the first cell becomes negative after about 11 s. The steady state then alternates in sign from cell to cell. Shortening the time step does not help, because the fault lies in the spatial flux.

The setting at issue is the choice between a central and an exponentially fitted, or Scharfetter--Gummel, flux. It belongs to the transport solver, not to the electronic-structure calculation that may supply the migration barrier. Even a perfect barrier does not protect the density from a bad flux.

\section{The model and the fitted flux}

Let $c$ be the vacancy concentration, $+ze$ the vacancy charge, $D$ the diffusivity and $\phi$ the electric potential. For dilute vacancies obeying the Einstein relation, the flux towards increasing $x$ is
\begin{equation}
J=-D\left(\frac{dc}{dx}+\frac{z c}{V_T}\frac{d\phi}{dx}\right),
\qquad V_T=\frac{kT}{e}.
\label{flux}
\end{equation}
The potential is prescribed. Nodes $i$ and $i+1$ are a distance $h$ apart, and their scaled potential difference is
\begin{equation}
w=\frac{z(\phi_{i+1}-\phi_i)}{V_T}.
\end{equation}
A positive vacancy drifts to the right when $w<0$.

Between the two nodes, take $J$, $D$ and the field as constant. With $s=(x-x_i)/h$, multiplying \eqref{flux} by $h/D$ gives
\begin{equation}
\frac{Jh}{D}=-\left(\frac{dc}{ds}+wc\right)
=-e^{-ws}\frac{d}{ds}\left(c\,e^{ws}\right).
\end{equation}
The last form follows from the product rule. Multiply by $e^{ws}$ and integrate from $s=0$ to $s=1$:
\begin{equation}
\frac{Jh}{D}\,\frac{e^w-1}{w}=c_i-e^w c_{i+1}.
\end{equation}
Solving for $J$, and using $we^w/(e^w-1)=(-w)/(e^{-w}-1)$, gives
\begin{equation}
J_{\rm SG}=\frac Dh\left[B(w)c_i-B(-w)c_{i+1}\right],
\qquad B(x)=\frac{x}{e^x-1},\quad B(0)=1.
\label{sg}
\end{equation}
For doubly charged vacancies, $z=2$ enters through $w$. Both coefficients are positive, since $x$ and $e^x-1$ have the same sign.

Two limits show what the formula does. As $w\to0$, it becomes $J=-D(c_{i+1}-c_i)/h$, which is ordinary diffusion. As $w\to-\infty$, $B(w)\to|w|$ and $B(-w)\to0$. The flux is then $(D|w|/h)c_i$, the drift velocity times the upstream concentration.

\section{Why equilibrium is exact}

The identity $B(-w)=e^wB(w)$ turns \eqref{sg} into
\begin{equation}
J_{\rm SG}=\frac Dh B(w)\left(c_i-e^w c_{i+1}\right).
\end{equation}
Because $B(w)>0$, this flux vanishes if and only if
\begin{equation}
c_{i+1}=e^{-w}c_i=c_i\exp\left[-\frac{z(\phi_{i+1}-\phi_i)}{V_T}\right].
\label{ratio}
\end{equation}

For a cell of width $\Delta_i$, particle conservation reads
\begin{equation}
\Delta_i\frac{dc_i}{dt}=J_{i-1/2}-J_{i+1/2}.
\label{balance}
\end{equation}
In a steady state the flux is the same at every face. Blocking electrodes make the outer fluxes zero, so all fluxes are zero. Repeated use of \eqref{ratio} gives
\begin{equation}
c_i=C e^{-z\phi_i/V_T},
\qquad
C=\frac{\sum_j\Delta_jc_j(0)}{\sum_j\Delta_j e^{-z\phi_j/V_T}},
\end{equation}
where the initial inventory fixes $C$. In exact arithmetic this holds for any positive node spacings and any nodal potentials. The diffusivity may even differ between faces, since it cancels from each zero-flux condition.

What is exact is the relation between nodal values. It does not follow that a node resolves the profile around it. In a uniform field with equal cells, however, the cell averages of the continuous Boltzmann profile also have the neighbour ratio $e^{-w}$. With the same inventory, the discrete values therefore equal those averages.

\section{When positivity is guaranteed}

With fixed potentials, \eqref{balance} has the form $d\mathbf c/dt=A\mathbf c$. Every nonnegative initial state stays nonnegative at all later times if and only if all off-diagonal entries of $A$ are nonnegative.

To see that the condition is sufficient, choose $q$ so large that $A+qI$ has no negative entry. Then
\begin{equation}
e^{At}=e^{-qt}e^{(A+qI)t}
=e^{-qt}\sum_{n=0}^{\infty}\frac{t^n(A+qI)^n}{n!}
\end{equation}
has no negative entry. To see that it is necessary, suppose $A_{ij}<0$ with $i\ne j$, and put vacancies in cell $j$ only, with $c_j(0)=1$. Then $c_i(t)=tA_{ij}+O(t^2)$, which is negative at early times.

The off-diagonal entries of the fitted scheme are positive multiples of $B(w)$ and $B(-w)$, or zero, so it passes for every $w$. The central scheme uses the mean concentration in the drift term:
\begin{align}
J_{\rm C}&=-\frac Dh\left[(c_{i+1}-c_i)+w\frac{c_i+c_{i+1}}2\right]\nonumber\\
&=\frac Dh\left[\left(1-\frac w2\right)c_i-\left(1+\frac w2\right)c_{i+1}\right].
\label{central}
\end{align}
The first coefficient feeds cell $i+1$ from cell $i$, and the second feeds cell $i$ from cell $i+1$. Both are nonnegative if and only if $|w|\le2$, that is,
\begin{equation}
|\phi_{i+1}-\phi_i|\le\frac{2kT}{|z|e}.
\end{equation}
For $z=2$ the limit is $kT/e$, or 25.9 mV at 300 K. For $z=1$ it is 51.7 mV. The condition applies to every face, so a small average drop does not excuse a large local one.

Beyond the limit the guarantee is lost, but a particular solution may stay positive. A uniform concentration in a uniform field, with inflow at one end matched by outflow at the other, gives equal central fluxes at all faces. It stays constant and positive at any drop.

\subsection*{Implicit time steps}

Let $W$ be the diagonal matrix of cell widths and $F=WA$. A backward Euler step of length $\tau$ solves
\begin{equation}
(W-\tau F)\mathbf c^{\rm new}=W\mathbf c^{\rm old}.
\end{equation}
What leaves one cell enters another, so each column of $F$ sums to zero. Suppose its off-diagonal entries are nonnegative. Write $W-\tau F=G-P$, where $P$ contains the off-diagonal entries $\tau F_{ij}$ and $G$ is diagonal with
\begin{equation}
G_{jj}=\Delta_j+\tau\sum_{i\ne j}F_{ij}.
\end{equation}
The matrix $K=PG^{-1}$ is nonnegative, and each of its column sums is below one because $\Delta_j>0$. Hence
\begin{equation}
(W-\tau F)^{-1}=G^{-1}(I-K)^{-1}=G^{-1}\sum_{n=0}^{\infty}K^n
\end{equation}
has no negative entry, whatever the step length. The fitted flux thus keeps its guarantee for every $\tau>0$. For the central flux beyond its limit, $(I-\tau A)^{-1}=I+\tau A+O(\tau^2)$ has a negative entry at small $\tau$, so refining the time step cannot restore the guarantee.

\section{The film in numbers}

The example is a lightly reduced rutile TiO$_2$ film with rough inputs: a mean vacancy density $n_0=10^{16}$ cm$^{-3}$, a barrier $E_a=0.7$ eV, a hop length $a=0.3$ nm and $\nu=10^{13}$ attempts per second in each direction. Hops in both directions increase the variance of position at the rate $2a^2\nu e^{-E_a/kT}$, which equals $2D$. At 300 K,
\begin{equation}
D=a^2\nu e^{-E_a/kT}=1.57\times10^{-14}\ {\rm cm^2/s}.
\end{equation}
The potential falls by 50.0 mV over each 5 nm cell, so
\begin{equation}
w=-\frac{2\times50.0}{25.852}=-3.868.
\end{equation}
The fitted coefficients are $B(w)=3.951$ and $B(-w)=0.083$. The central ones are $1-w/2=2.934$ and $1+w/2=-0.934$. Inserting the latter in \eqref{central} gives an outflow $(D/h)(2.934c_1+0.934c_2)$ from cell 1. This outflow persists when cell 1 is empty, provided cell 2 is not.

Start from a uniform density and follow the central scheme with the matrix exponential, sampled every 0.1 s. Cell 1 is first negative at 11.0 s. Backward Euler with 0.1 s steps gives 11.2 s, at which time the fitted scheme has $7.4\times10^{14}$ cm$^{-3}$ in that cell. This value is positive but not yet accurate: with 480 cells and exact time evolution, the fitted average over the same 5 nm is $2.6\times10^{14}$ cm$^{-3}$.

In the closed steady state, zero central flux requires
\begin{equation}
\frac{c_{i+1}}{c_i}=\frac{1-w/2}{1+w/2}=\frac{2.934}{-0.934}=-3.14,
\end{equation}
whereas Boltzmann equilibrium requires $e^{3.868}=47.9$. The densities in the last four cells, in cm$^{-3}$, are:
\begin{center}
\begin{tabular}{rrr}
Cell & Fitted & Central\\
17 & $1.79\times10^{12}$ & $-8.51\times10^{15}$\\
18 & $8.55\times10^{13}$ & $2.67\times10^{16}$\\
19 & $4.09\times10^{15}$ & $-8.39\times10^{16}$\\
20 & $1.96\times10^{17}$ & $2.64\times10^{17}$
\end{tabular}
\end{center}
Both schemes conserve the inventory. The central scheme puts too much into cell 20 and balances it with negative densities elsewhere.

The fitted value in cell 20 is the exact cell average. The continuous profile has a decay length $V_T/(zE)=1.29$ nm, where $E$ is the field strength, so it varies strongly within the cell. Its density is $1.12\times10^{17}$ cm$^{-3}$ at the node and $7.74\times10^{17}$ cm$^{-3}$ at the wall. A reaction rate at the electrode should therefore not be computed from the cell average as if it were the wall density.

\section{What positivity does not buy}

\subsection*{Central differences just inside the limit}

At fixed voltage, the central scheme needs at least $1/0.025852=38.7$ cells, hence 39. On that mesh its steady neighbour ratio is 244, while the exact ratio is 7.27. The reason is the small denominator $1+w/2$ near $w=-2$. At $w=-2$ itself the denominator vanishes, and the whole inventory sits in the last cell. For small $w$,
\begin{equation}
\ln\frac{1-w/2}{1+w/2}=-w-\frac{w^3}{12}+O(w^5).
\end{equation}
To leading order, the error in the logarithm of the concentration ratio across $M$ equal faces is $M|w|^3/12$. Relative accuracy of the density $M$ faces away from the accumulation requires this sum to be small, which is a stronger demand than positivity. The populated cells near the wall involve few faces and converge sooner. With 129 cells the sum over all faces is 2.3: the last cell is within about 2\% of its exact value and the density about 5 nm from the wall within about 9\%, while the almost empty far end is too low by a factor of about ten.

\subsection*{Fitted fluxes during a transient}

On a uniform mesh far from the ends, let $\alpha$ and $\beta$ be the coefficients of $c_i$ and $-c_{i+1}$ in the flux, in units of $D/h$. The concentration obeys
\begin{equation}
\frac{dc_i}{dt}=\frac D{h^2}\left[\alpha c_{i-1}+\beta c_{i+1}-(\alpha+\beta)c_i\right].
\end{equation}
Let $m$ be the mean position of a pulse and $\sigma^2$ its variance. Multiplying by $x_i$ and $x_i^2$, summing over $i$ and shifting indices gives
\begin{equation}
\frac{dm}{dt}=\frac Dh(\alpha-\beta),\qquad
\frac{d\sigma^2}{dt}=D(\alpha+\beta).
\end{equation}
For both schemes $\alpha-\beta=-w$, so the drift velocity is correct. The central scheme has $\alpha+\beta=2$, the correct spreading rate. The fitted scheme has
\begin{equation}
\alpha+\beta=B(w)+B(-w)=w\coth\frac w2,
\end{equation}
and therefore spreads a pulse with the effective diffusivity
\begin{equation}
D_{\rm eff}=D\,\frac w2\coth\frac w2
=D\left[1+\frac{w^2}{12}+O(w^4)\right].
\end{equation}
In the example $D_{\rm eff}=2.02D$. The equilibrium cell averages are exact, yet a moving front is too broad. To keep the excess near 3\%, the leading term asks for $|w|=\sqrt{12\times0.03}=0.6$. For $z=2$ this is a drop of $0.3V_T=7.8$ mV, or about 129 cells for this film.

\section{How far the example reaches}

The dilute film is chosen so that a prescribed potential is reasonable. Resistive-switching layers can be thinner and contain far more vacancies. If all vacancies gather at one electrode, their unscreened field is of size $zen_0L/\varepsilon$, where $L$ is the film thickness and $\varepsilon$ the permittivity. With a rough relative permittivity of 100, this is 3.6\% of the applied 0.10 MV/cm. Compensating electrons, if spread evenly at density $2n_0$, would change the field across the film by the same amount; charge injected by the electrodes is neglected. The field enters the equilibrium densities exponentially, so the tabulated digits belong to the prescribed potential. Solving Poisson's equation at fixed voltage raises the wall density by about 2\% with vacancies alone. With the evenly spread electrons it raises cell 19 by about 5\% and cell 17 from $1.79\times10^{12}$ to about $2.1\times10^{12}$ cm$^{-3}$. The vacancy field grows in proportion to $n_0$ and equals the applied field near $2.8\times10^{17}$ cm$^{-3}$. Well before that density, Poisson's equation must be solved too, and each face then uses the updated potentials.

Field-assisted hopping multiplies the drift speed by $\sinh(q)/q$, with $q=zaE/(2V_T)$. The increase is 0.22\% here. Its leading term is $q^2/6$, so it grows roughly as the square of the field; a field ten times larger raises it to about 24\%. That field would also reach the rough breakdown value of 1 MV/cm. Site filling is negligible: the wall density is about $10^{-5}$ of a rough oxygen-site density of $6\times10^{22}$ cm$^{-3}$.

The time scale is much less certain than the equilibrium. At fixed barrier, heating to 85 $^\circ$C multiplies $D$ by 81; a barrier change of 0.1 eV at 300 K changes it by a factor of 48. At 85 $^\circ$C the positivity limit is 30.9 mV, still below the 50 mV drop. The decay length is only about four hops, so the continuum profile near the wall is approximate: on a chain of sites 0.3 nm apart, the density at the last site is $6.9\times10^{17}$ cm$^{-3}$, 11\% below the continuum wall value. A device 100 nm on each side would hold ten vacancies on average, and $c$ must then be read as an average over many devices.

\section{Choosing the setting}

\begin{itemize}
\item For dilute vacancies with large or unknown potential drops, choose the fitted flux with backward Euler steps. Positivity then holds at any mesh spacing and step length; accuracy in time still limits the step.
\item Choose central differences only after checking $|\Delta\phi|\le2kT/(|z|e)$ at every face, and refine further until the sum of $|w|^3/12$ is small over the faces between the accumulation and the farthest point whose density matters. Neighbour ratios that look right are not enough, because their errors multiply from face to face.
\item For switching times or front widths, refine the mesh with the fitted flux as well, using $D_{\rm eff}/D$ as the guide.
\item In code, evaluate $B(-y)=y/(1-e^{-y})$ for $y>0$ with a routine that computes $e^x-1$ without cancellation, and use $B(y)=e^{-y}B(-y)$. In double precision, direct evaluation of $x/(e^x-1)$ at $x=10^{-12}$ has a relative error of $9\times10^{-5}$.
\end{itemize}
